# Why the half-filled Hubbard chain is insulating for every $U>0$ while its spins stay gapless

The Hubbard ring

$$H=-t\sum_{j\sigma}(c^\dagger_{j\sigma}c_{j+1,\sigma}+\text{h.c.})+U\sum_j n_{j\uparrow}n_{j\downarrow},$$

with $L$ sites ($L$ even, $\hbar=a=1$) and one electron per site, has one dimensionless parameter. In one dimension $\psi^\dagger\psi$ is an inverse length, so $g\int dx\,\psi^\dagger\psi^\dagger\psi\psi$ is an energy when $g$ is a velocity, and $y\propto g/v_F$ is a pure number. Lowering the cutoff from $D_0$ to $D=D_0e^{-l}$ therefore produces no term linear in $y$, so the flow starts at second order. For a single coupling $y_0>0$ whose quadratic coefficient does not vanish, $dy/dl=\pm y^2$ after rescaling $y$; with several couplings, or a vanishing coefficient, a coupling can also stay fixed. The plus sign gives a scale $D_0e^{-1/y_0}$, the minus sign a decay as $1/l$.

A symmetry says that both occur. The Shiba map $c_{j\downarrow}\to(-1)^jc^\dagger_{j\downarrow}$ sends $c^\dagger_jc_{j+1}\to-c_jc^\dagger_{j+1}=c^\dagger_{j+1}c_j$, leaving the hopping intact, and $Un_\uparrow n_\downarrow\to Un_\uparrow-Un_\uparrow n_\downarrow$. Hence

$$E_U(N_\uparrow,N_\downarrow)=E_{-U}(N_\uparrow,L-N_\downarrow)+UN_\uparrow .$$

It exchanges $N_\uparrow+N_\downarrow-L$ with $N_\uparrow-N_\downarrow$: the charge sector at $U$ is the spin sector at $-U$. If each sector reduces to one such coupling, as derived below, one equation governs both, started at opposite signs, so one sector runs away and the other decays. The calculation shows that for $U>0$ the charge runs away. For $U<0$ the roles swap: the spins acquire the gap and the charge stays gapless, though only for electrons added in pairs.

## Couplings at the Fermi points

The band $-2t\cos k$ has $k_F=\pi/2$ and $v_F=2t$. Let $R_\sigma,L_\sigma$ annihilate electrons near $\pm k_F$. Because $4k_F=2\pi$, the umklapp process $LL\to RR$ conserves crystal momentum. With spin and momentum sums implied,

$$H_{\rm int}=\frac1L\Big[g_1R^\dagger_\sigma L^\dagger_{\sigma'}R_{\sigma'}L_\sigma+g_2R^\dagger_\sigma L^\dagger_{\sigma'}L_{\sigma'}R_\sigma+\frac{g_3}2\big(R^\dagger_\sigma R^\dagger_{\sigma'}L_{\sigma'}L_\sigma+\text{h.c.}\big)+\frac{g_4}2\big(R^\dagger_\sigma R^\dagger_{\sigma'}R_{\sigma'}R_\sigma+R\to L\big)\Big].$$

The Hubbard term is $(U/2L)\,c^\dagger_\sigma c^\dagger_{\sigma'}c_{\sigma'}c_\sigma$. The branch patterns $RLRL$ and $LRLR$ both feed $g_1$, $RLLR$ and $LRRL$ both feed $g_2$, and the rest occur once, so every $g_i=U$. Define $y_i=g_i/(\pi v_F)$; all start at $y_0=U/(2\pi t)$.

## Removing a shell

For $U\ll t$, remove the states at energy $\pm D$ in second order, keeping external electrons at the Fermi points. With two internal lines the denominator is $2D$. Empty shell states are $R$ at momentum offset $+q$ and $L$ at $-q$; filled ones are $R$ at $-q$ and $L$ at $+q$. A pair with zero total offset, or a particle and a hole with equal offset, then always lies on opposite branches, so $g_4$ neither enters nor is generated. One-body pieces shift the chemical potential and are dropped.

*Pair channel.* On $R^\dagger_\sigma L^\dagger_{\sigma'}|0\rangle$ the interaction is $V=g_2-g_1P$, where $P$ swaps the spins; the minus sign comes from $R_{\sigma'}L_\sigma R^\dagger_{\sigma'}L^\dagger_\sigma|0\rangle=-|0\rangle$. Scattering into the empty pair and back gives $-V^2/2D$. Lifting the filled pair into the external states and back gives the same two-body term, since moving two operators past two others costs no sign. With $P^2=1$ the sum is $-(g_1^2+g_2^2-2g_1g_2P)/D$, so

$$\delta g_1=-2g_1g_2/D,\qquad\delta g_2=-(g_1^2+g_2^2)/D .$$

An $RR$ pair cannot reach an $RL$ pair, so $g_3$ gets nothing here.

*Particle-hole channel.* Let $A_\mu=R^\dagger\tau_\mu L/\sqrt2$ with $\tau_0=1$ and $\tau_i$ the Pauli matrices. Moving $L_\sigma$ past two operators turns the $g_1$ term into $2g_1A_0A_0^\dagger$. One swap of $L^\dagger L$ turns the $g_2$ term into $-g_2\sum_\mu A_\mu A_\mu^\dagger$, by completeness of the $\tau_\mu/\sqrt2$. Together they are $\sum_\mu\lambda_\mu A_\mu A^\dagger_\mu$ with $\lambda_0=2g_1-g_2$, $\lambda_i=-g_2$. The umklapp term equals $g_3A_0A_0$. Splitting it into an external bilinear $A$ and a shell bilinear $A^s$ allows two pairings: the direct one gives $2g_3A_0A^s_0$, the exchanged one $-g_3\sum_\mu A_\mu A^s_\mu$. So $\kappa_0=g_3$, $\kappa_i=-g_3$, and the vertex is $\sum_\mu X_\mu A^s_\mu+\text{h.c.}$ with $X_\mu=\lambda_\mu A^\dagger_\mu+\kappa_\mu A_\mu$. Each of $A^s_\mu$ and $A^{s\dagger}_\mu$ creates one normalized excitation, so

$$\delta H=-\frac1{2D}\sum_\mu\{X_\mu,X^\dagger_\mu\}\to-\frac1D\sum_\mu\Big[(\lambda_\mu^2+\kappa_\mu^2)A_\mu A^\dagger_\mu+\lambda_\mu\kappa_\mu(A_\mu A_\mu+\text{h.c.})\Big].$$

Inverting, $g_2=-\lambda_i$ and $g_1=(\lambda_0-\lambda_i)/2$, so $\delta g_2=(g_2^2+g_3^2)/D$ and $\delta g_1=-[(2g_1-g_2)^2-g_2^2]/2D=(2g_1g_2-2g_1^2)/D$. The exchange identity $\sum_\mu A_\mu A_\mu=-2A_0A_0$ gives $\sum_iA_iA_i=-3A_0A_0$, so $\delta g_3=-[(2g_1-g_2)g_3-3g_2g_3]/D=2g_3(2g_2-g_1)/D$.

In the sum of the channels the $g_1g_2$ and $g_2^2$ terms cancel. Two vertices carry $1/L^2$, the shell holds $L\,dD/(2\pi v_F)$ states per branch and sign, and $dl=dD/D$; converting to $y$ leaves a factor $1/2$:

$$\frac{dy_1}{dl}=-y_1^2,\qquad\frac{dy_2}{dl}=\frac{y_3^2-y_1^2}2,\qquad\frac{dy_3}{dl}=y_3(2y_2-y_1).$$

The numerical check reproduces these coefficients by second-order perturbation theory in a 12-mode Fock space with random couplings. It also finds that the lattice particle-hole bubble at $q=\pi$ grows with $\ln(1/T)$ at slope $0.159155/t=1/(\pi v_F)$, two branch pairs of $1/(2\pi v_F)$ each. At chemical potential $0.1t$ the local slope has dropped to a tenth of this value by $T=0.05t$, and the mean slope between $T=10^{-3}t$ and $10^{-4}t$ is $-1.1\times10^{-5}/t$, a remnant that vanishes as $T^2$: doping stops the umklapp logarithm at $D\sim|\mu|$.

## The charge flow

With $y_\rho=2y_2-y_1$ the $y_1^2$ terms cancel:

$$\frac{dy_\rho}{dl}=y_3^2,\qquad\frac{dy_3}{dl}=y_\rho y_3 .$$

This is the Kosterlitz-Thouless flow, independent of $y_1$. It conserves $C^2=y_3^2-y_\rho^2$, since both squares change at the rate $2y_\rho y_3^2$. Because $y_\rho$ only increases, umklapp dies only if $y_\rho\le-|y_3|$: the start $(y_\rho,y_3)=(-0.2,0.1)$ ends at $y_\rho=-\sqrt{0.03}=-0.17321$ with $y_3\to0$, a metal. For $C^2>0$, $dy_\rho/dl=C^2+y_\rho^2$ integrates to a tangent and diverges even from negative $y_\rho$; $(-0.1,0.2)$ reaches $y_3=0.92$ at $l=11$.

The Hubbard start has $C=0$, and symmetry holds it there. Let $\alpha$ and $\beta$ be the $RL$ density couplings for parallel and antiparallel spins and $f$ the spin-flip amplitude. Above, $\alpha=g_2-g_1$, $\beta=g_2$, $f=g_1$, so spin rotation invariance means $f=\beta-\alpha$, and $g_\rho=\alpha+\beta$. The Shiba map sends $k\to\pi-k$, hence $R_\downarrow\to R^\dagger_\downarrow$, $L_\downarrow\to L^\dagger_\downarrow$. It keeps $\alpha$, reverses $\beta$, and turns $R^\dagger_\uparrow L^\dagger_\downarrow R_\downarrow L_\uparrow$ into $-R^\dagger_\uparrow R^\dagger_\downarrow L_\downarrow L_\uparrow$, so the image has $f'=-g_3$. The image is a Hubbard model, spin-symmetric at every scale: $-g_3=-\beta-\alpha$, or $g_3=g_\rho$. The symmetry at work is the pseudospin SU(2) generated by the image of $S^+$, $\eta^\dagger=\sum_j(-1)^jc^\dagger_{j\uparrow}c^\dagger_{j\downarrow}$, with $[H,\eta^\dagger]=U\eta^\dagger$. Second-neighbour hopping changes sign under the map and breaks it: on six sites at $U=4t$ the Shiba relation holds to rounding error, and fails by $0.487t$ when a hopping $0.3t$ is added.

On the line $y_3=y_\rho=y$,

$$\frac{dy}{dl}=y^2,\qquad y=\frac{y_0}{1-y_0l}.$$

Umklapp is marginally relevant: no linear term, but growth for every $y_0>0$. It reaches order one at $l^*\approx1/y_0$, which sets $\Delta_c\sim D_0e^{-2\pi t/U}$. One loop fixes the exponent only. A term $-by^3$ would give $l^*=\int dy/[y^2(1-by)]\approx1/y_0+b\ln(1/y_0)$, a prefactor $y_0^b$. A runaway flow also leaves its own range of validity, so it signals a gap without proving one.

## The spin flow

Here $y_1=y_0/(1+y_0l)\to0$, the charge solution with $y\to-y$, $y_0\to-y_0$. The consequence is visible on a finite ring with $L=4m+2$, where the Fermi level lies midway between levels. Adding $N_\sigma$ electrons to one branch costs $(2\pi v_F/L)(\tfrac12+\tfrac32+\dots)=\pi v_FN_\sigma^2/L$. With $N_{c,s}=N_\uparrow\pm N_\downarrow$ the branch energy is $(\pi v_F/2L)(N_c^2+N_s^2)$. The $g_4$ term adds $g_4N_\uparrow N_\downarrow/L=g_4(N_c^2-N_s^2)/4L$, so to first order $v_s=v_F-g_4/2\pi=v_F(1-y_0/2)$.

The lowest triplet removes a down electron from one branch and adds an up electron to the other, leaving spin $\tfrac12$ on each at a spin cost $2\times\pi v_s/2L$. Its charge part, $N_c=\mp1$ on the two branches, equals the effect of a flux $\pi$ through the ring and should cost nothing if the charge is gapped on a length short compared with $L$; the exact solution confirms this. Since $P=\tfrac12+2\mathbf S_R\cdot\mathbf S_L$, the $g_1$ term contains $-2g_1\mathbf S_R\cdot\mathbf S_L/L$, which is $-g_1/2L$ in the triplet. To first order in $y_1$, now normalized with $v_s$ and taken at $l\approx\ln L$,

$$\frac{L\Delta_s}{\pi v_s}=1-\frac{y_1(L)}2,\qquad\frac{d(1/y_1)}{d\ln L}=1+O(y_1).$$

## The exact solution

The Lieb-Wu equations are not derived here, nor is the rule that the lowest states have real roots with as few holes as possible. With $u=U/4t$, $\theta(x)=2\arctan x$, $N$ electrons and $M$ down spins,

$$k_jL=2\pi I_j-\sum_\alpha\theta\Big(\frac{\sin k_j-\Lambda_\alpha}u\Big),\quad\sum_j\theta\Big(\frac{\Lambda_\alpha-\sin k_j}u\Big)=2\pi J_\alpha+\sum_\beta\theta\Big(\frac{\Lambda_\alpha-\Lambda_\beta}{2u}\Big),$$

and $E=-2t\sum_j\cos k_j$. The $I_j$ are integers for even $M$, the $J_\alpha$ for odd $N-M$, and half-odd otherwise. On six sites the lowest energies in three sectors match exact diagonalization at $U=4t$ and $8t$.

Consecutive $I$ and $J$ label roots or holes. Differentiating, with $a_n(x)=nu/\pi(x^2+n^2u^2)$ of Fourier transform $e^{-nu|\omega|}$, gives for root and hole densities

$$\rho+\rho^h=\frac1{2\pi}+\cos k\,(a_1*\sigma)(\sin k),\qquad\sigma+\sigma^h=\int_{-\pi}^{\pi}dk\,a_1(\Lambda-\sin k)\rho(k)-a_2*\sigma .$$

The ground state has no holes. Put one hole at $k_0$ and one at $\Lambda_0$. Then $\delta\rho=-\delta(k-k_0)/L+\cos k\,(a_1*\delta\sigma)$. In the second equation the $\cos k$ term drops, being $\cos k$ times a function of $\sin k$ over a full period, and

$$L\,\delta\hat\sigma(\omega)=-\frac{e^{i\omega\Lambda_0}+e^{-u|\omega|}e^{i\omega\sin k_0}}{1+e^{-2u|\omega|}} .$$

At $\omega=0$ each hole lowers $M$ by $\tfrac12$: removing a down electron makes one hole of each kind, the triplet two $\Lambda$ holes. Integration by parts gives $\int dk\cos^2k\,e^{-i\omega\sin k}=2\pi J_1(\omega)/\omega$, so $\delta E=-2tL\int\cos k\,\delta\rho\,dk=\epsilon_c+\epsilon_s$ with

$$\epsilon_c=2t\cos k_0+4t\int_0^\infty\frac{J_1(\omega)\cos(\omega\sin k_0)}{\omega(1+e^{2u\omega})}d\omega,\qquad\epsilon_s=2t\int_0^\infty\frac{J_1(\omega)\cos\omega\Lambda_0}{\omega\cosh u\omega}d\omega .$$

*Spin.* Let $\gamma=\pi/2u=2\pi t/U$. Undoing the Bessel integral with $\int_0^\infty\cos\omega x/\cosh u\omega\,d\omega=\gamma\,\mathrm{sech}\,\gamma x$ gives $\epsilon_s=(t/2u)\int dk\cos^2k\,\mathrm{sech}\,\gamma(\Lambda_0-\sin k)>0$. At large $\Lambda_0$, $\mathrm{sech}\,x\to2e^{-x}$ and $\int\cos^2k\,e^{\gamma\sin k}dk=2\pi I_1(\gamma)/\gamma$, so $\epsilon_s\to4tI_1e^{-\gamma\Lambda_0}\to0$: no spin gap at any $U>0$. The same kernel gives the ground-state density $\sigma=\int\frac{dk}{2\pi}\frac1{4u}\mathrm{sech}\,\gamma(\Lambda-\sin k)\to I_0e^{-\gamma\Lambda}/2u$. Summing the equations shows the momentum is $(2\pi/L)(\sum I+\sum J)$, so the hole carries $2\pi\int_{\Lambda_0}^\infty\sigma=2I_0e^{-\gamma\Lambda_0}$ from the band edge, and

$$v_s=2t\,I_1(2\pi t/U)/I_0(2\pi t/U).$$

For large $\gamma$, $I_1/I_0\approx1-1/2\gamma=1-y_0/2$, as found from $g_4$.

*Charge.* The Shiba map applied to both spins gives $E(L+1)=E(L-1)+U$, so $\Delta_c=E(L+1)+E(L-1)-2E(L)=U+2\min\epsilon_c$, with the spin hole at zero energy. Write $1/(1+e^{2u\omega})=\tfrac12-\tfrac12\tanh u\omega$ and $\tanh u\omega=u^{-1}\int_0^\infty w(x)\sin\omega x\,dx$ with $w=1/\sinh\gamma x$. The transform $\int_0^\infty J_1e^{-p\omega}d\omega/\omega=\sqrt{1+p^2}-p$ at $p=0^+-ix$ supplies two integrals: the cosine one is $\sqrt{1-x^2}$ for $|x|\le1$, the sine one is $x$ for $|x|<1$ and $x-\sqrt{x^2-1}$ for $x>1$. Put $s=\sin k_0$ and $\sin\omega x\cos\omega s=\tfrac12[\sin\omega(x+s)+\sin\omega(x-s)]$. The linear parts add to $x$, and $\int_0^\infty xw\,dx=\pi^2/4\gamma^2=u^2$ contributes $-2tu=-U/2$. Shifting $x$ in the root parts,

$$\epsilon_c+\frac U2=2t(\cos k_0+|\cos k_0|)+\frac tu\int_1^\infty\sqrt{x^2-1}\,[w(x-s)+w(x+s)]\,dx .$$

Since $w$ is convex, the bracket is smallest at $s=0$, and the first term vanishes for $\cos k_0\le0$, so the minimum is at $k_0=\pi$:

$$\Delta_c=U-4t+8t\int_0^\infty\frac{J_1(\omega)\,d\omega}{\omega(1+e^{\omega U/2t})}=\frac{16t^2}U\int_1^\infty\frac{\sqrt{x^2-1}}{\sinh(2\pi tx/U)}dx .$$

The second integrand is positive, so $\Delta_c>0$ for every $U>0$. For small $U$ set $x=1+z$, $w\approx2e^{-\gamma(1+z)}$, $\sqrt{x^2-1}\approx\sqrt{2z}\,(1+z/4)$. With $\int_0^\infty z^{1/2}e^{-\gamma z}dz=\sqrt\pi/2\gamma^{3/2}$ and mean $z=3/2\gamma$,

$$\Delta_c\approx\frac8\pi\sqrt{tU}\,e^{-2\pi t/U}\Big(1+\frac{3U}{16\pi t}\Big).$$

The exponent is the one-loop $1/y_0$, and the root implies $b=\tfrac12$, inferred here and not computed from diagrams. A fit $\ln\Delta_c=A-B/U+b\ln U$ at $U=0.05,0.1,0.2\,t$, which omits the last factor, gives $B=6.2826t$ against $\pi v_F=6.2832t$, and $b=0.51$. For large $U$, $J_1/\omega\to\tfrac12$ and $\int_0^\infty d\omega/(1+e^{\omega U/2t})=2t\ln2/U$ give $U-4t+8\ln2\,t^2/U$, which is $36.1386t$ at $U=40t$ against the integral's $36.1385t$.

## Worked example

*Weak coupling, $U=t$.* Here $y_0=1/2\pi=0.15915$, $l^*=6.2832$, $e^{-l^*}=0.001867$. Umklapp reaches $y_3=1$ at $l=1/y_0-1=5.2832$, where $y_1=0.15915/(1+0.15915\times5.2832)=0.08646$. For $U=-t$ the integrated flow gives the mirror image, $y_1=-1$ and $y_3=-0.08646$. The exact gap is $0.005027t=2.69t\,e^{-l^*}$, or $2.5$ meV for a model value $t=0.5$ eV. The leading asymptote $(8/\pi)\times0.001867t=0.004755t$ lies 5.4% below the exact value; the ratio $1.057$ compares with $1+3/16\pi=1.060$. The length $v_F/(\Delta_c/2)=4/0.005027\approx800$ sites (about 860 with the holon velocity $2.15t$ in place of $v_F$) sets the scale of ring size needed to see the gap: the level spacing $2\pi v_F/L$ is still $\pi$ times the gap there, and falls below it only beyond $L=4\pi/0.005027\approx2500$. The first-order $v_s=1.841t$ is 0.4% above the exact $1.833t$.

*Intermediate coupling, $U=4t$.* The integral gives $\Delta_c=1.2867t$, or $643$ meV, and $v_s=1.2263t$. Six sites give $4+2(-4.35495+3.66871)=2.63t$, far from the limit. The Lieb-Wu roots on larger rings give:

| $L$ | $\Delta_c/t$ | $\Delta_s/t$ | $L\Delta_s/\pi v_s$ | $y_1$ |
|---|---|---|---|---|
| 66 | 1.35194 | 0.053682 | 0.91965 | 0.16070 |
| 130 | 1.31822 | 0.027506 | 0.92818 | 0.14365 |
| 258 | 1.30217 | 0.013963 | 0.93507 | 0.12986 |
| 514 | 1.29437 | 0.007051 | 0.94075 | 0.11851 |

The removed electron leaves spin $\tfrac12$ on one branch, costing $\pi v_s/2L$, so $\Delta_c(L)$ carries an excess $\pi v_s/L$ at leading order: $0.0075t$ at $L=514$, against the observed $1.29437-1.28673=0.0076t$. Linear extrapolation in $1/L$ gives $(514\times1.29437-258\times1.30217)/256=1.2865t$, within $0.0003t$ of the integral.

The column $y_1$ is defined as $2(1-L\Delta_s/\pi v_s)$; for $L=514$ the ratio is $514\times0.007051/(\pi\times1.2263)=0.941$. The flow equation applies to it, although $y_0$ is not small, because two conditions hold at these sizes: $y_1$ is small, and the rings are much longer than the charge length, so the charge part of the triplet adds nothing visible. The rough estimate $v_F/(\Delta_c/2)$ gives 3 sites. The change of the triplet energy under a flux $\pi$ (all $I_j$ shifted by $\tfrac12$) decays on about 4 sites and is $2\times10^{-8}t$ at $L=66$, less than $10^{-6}$ in $y_1$. The slope is $(1/0.11851-1/0.12986)/\ln(514/258)=1.070$, equal to 1 within the expected error of order $y_1$. Mirroring $b=\tfrac12$ gives $dy_1/dl=-y_1^2-y_1^3/2$ and a slope $1+y_1/2=1.062$; the remaining $0.008$ is below $y_1^2$, the order at which that estimate stops.

The ground energy counts the gapless modes. A boson mode with two directions has zero-point energy $(2\pi v/L)\sum_nn$, whose cutoff-independent part is $(2\pi v/L)(-\tfrac1{12})$, so $E_0/L=e_\infty-\pi cv_s/6L^2$ with $c=1$ if spin alone is gapless. A gapless charge mode of velocity $v_c$ would add $v_c/v_s$. Rings of 66 and 130 sites give $c=1.002$.

## Calculated quantities

```
Fock-space dy1,dy2,dy3,dy4/dl at all y=1: [-1.  0.  1.  0.]
bubble log slope, mu=0: 0.159155 1/t ; 1/(pi vF) = 0.159155 1/t
bubble log slope, mu=0.1 t: -1.1e-05 1/t
start yrho=-0.2,y3=0.1, l=120: yrho=-0.17321, y3=8.7e-11
start yrho=-0.1,y3=0.2, l=11: yrho=0.9048, y3=0.9212
L=6,U=4t Shiba mismatch: t2=0 5e-14 t ; t2=0.3t 0.487 t
L=6,U=4t eta mismatch: t2=0 5e-14 t ; t2=0.3t 0.320 t
L=6,U=4t E(3,3),E(3,2),E(4,2) ED    [t]: [-3.668706 -4.35495  -2.898381]
L=6,U=4t E(3,3),E(3,2),E(4,2) Bethe [t]: [-3.668706 -4.35495  -2.898381]
U=1t: charge gap 0.005027 t ; v_s 1.83309 t a
U=2t: charge gap 0.172778 t ; v_s 1.63986 t a
U=4t: charge gap 1.286727 t ; v_s 1.22631 t a
U=8t: charge gap 4.679517 t ; v_s 0.73047 t a
fit ln gap = A - B/U + b ln U at U=0.05,0.1,0.2 t: B=6.2826 t, b=0.5126
flow value B = pi vF from bubble: 6.2832 t
L=66: gap_c 1.35194 t, gap_s 0.053682 t, ratio 0.91965, y1 0.16070
L=130: gap_c 1.31822 t, gap_s 0.027506 t, ratio 0.92818, y1 0.14365
L=258: gap_c 1.30217 t, gap_s 0.013963 t, ratio 0.93507, y1 0.12986
L=514: gap_c 1.29437 t, gap_s 0.007051 t, ratio 0.94075, y1 0.11851
U=4t gap_c extrapolated in 1/L: 1.28650 t
U=4t d(1/y1)/dlnL (258->514): 1.0700 ; 1+y1/2 = 1.0621
U=4t central charge from L=66,130: 1.0020
U=t: y0=0.15915, l*=1/y0=6.2832, exp(-l*)=0.001867
U=t: l at y3=1: 5.2832; there y3=1.00000, yrho=1.00000, y1=0.08646
U=-t same l: y1=-1.00000, y3=-0.08646
U=t: asymptotic gap 0.004755 t ; exact 0.005027 t
U=t: gap/exp(-l*) = 2.6918 t ; 2vF/gap = 796 sites
U=t: vF(1-y0/2) = 1.84085 t a
U=40t: gap 36.1385 t ; large-U form 36.1386 t
t=0.5 eV: gap(U=t) 2.513 meV ; gap(U=4t) 643.4 meV
```
